**Equal-areas rule for a steady Gunn domain**

For a constant diffusion coefficient D, a steadily moving domain has speed u = v(E_r), and its peak field E_d satisfies ∫(v(E) − v(E_r)) dE = 0 between the outside field E_r and E_d. Here v(E) is the local drift velocity, and E is minus the physical field. The program treats u as unknown, joins the rear and front halves of the domain by shooting, and asserts that both the speed and the peak agree with the rule, also when D and the doping are both doubled. It further asserts the density extremes, the near-threshold limit and the generalized area identity for field-dependent D. A time-dependent simulation on a ring, started from a Gaussian bump, must settle to a domain that obeys the rule. For rough GaAs-like parameters and E_r = 1.40 kV/cm, the output gives u = 1.118×10⁷ cm/s and E_d = 53.8 kV/cm. With a diffusion coefficient that falls from 200 to 100 cm²/s and the diffusion flux −∂(Dn)/∂x, the peak at the same outside field rises to 65.9 kV/cm. With the flux −D ∂n/∂x and the same D(E) it would instead fall, to about 43.3 kV/cm. The rule thus depends on constant D, and the direction of the shift depends on the form of the diffusion flux.

## Numerical check

```python
# RESULT UNDER TEST: a steadily moving Gunn domain with constant diffusion
# coefficient D has speed u = v(E_out), and its peak field E_peak obeys
#     integral from E_out to E_peak of [v(E) - v(E_out)] dE = 0.
# E: minus the physical field (V/cm), so electrons drift towards +x at v(E).
# nu = n/n0: electron density over doping; g = q*n0/eps (V/cm^2).
# Internal units: V, cm, s. Material parameters are rough GaAs-like values.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, simpson
from scipy.optimize import brentq
from scipy.special import lambertw

q = const.e
eps = 12.9 * const.epsilon_0 / 100.0      # F/cm
mobility, v_sat, E_scale = 8000.0, 1.0e7, 4000.0
D_const, doping, temperature = 200.0, 1.0e15, 300.0
device_length = 50e-4
E_out = 1400.0
FIELD_CAP = 1.0e6                         # stands for "orbit never returns"


def velocity(E):
    y2 = (E / E_scale) ** 2
    y4 = y2 * y2
    return (mobility * E + v_sat * y4) / (1.0 + y4)


def velocity_slope(E):
    y4 = (E / E_scale) ** 4
    return (mobility / (1 + y4)
            - (mobility * E - v_sat) * 4 * y4 / E / (1 + y4) ** 2)


E_threshold = brentq(velocity_slope, 2500.0, 5000.0)
nodes, weights = np.polynomial.legendre.leggauss(120)


def net_area(E_low, E_high):
    """Integral of v(E) - v(E_low), by Gauss quadrature in ln E."""
    a, b = np.log(E_low), np.log(E_high)
    E = np.exp(0.5 * (b - a) * nodes + 0.5 * (a + b))
    return 0.5 * (b - a) * np.sum(weights * (velocity(E) - velocity(E_low)) * E)


def falling_crossing(E_low):
    return brentq(lambda E: velocity(E) - velocity(E_low), E_threshold, 1e7)


def equal_area_peak(E_low):
    low = falling_crossing(E_low)
    high = 2 * low
    while net_area(E_low, high) > 0:
        high *= 2
    return brentq(lambda E: net_area(E_low, E), low, high)


def constant_D(value):
    return (lambda E: value), (lambda E: 0.0)


D_cold, D_hot = 200.0, 100.0              # rough field-dependent diffusion


def D_field(E):
    return D_hot + (D_cold - D_hot) / (1 + (E / E_scale) ** 4)


def D_field_slope(E):
    y4 = (E / E_scale) ** 4
    return -(D_cold - D_hot) * 4 * y4 / E / (1 + y4) ** 2


def half_orbit(speed, side, n0, D, dD, dense=False):
    """Leave the uniform state on one side and go on until nu = 1 again.
    side = +1: accumulation (forward in x); -1: depletion (backward).
    The electron flux is n*v - d(D*n)/dx."""
    g = q * n0 / eps
    v_out = velocity(E_out)

    def rhs(x, s):
        E, nu, _ = s
        slope = g * (nu - 1.0)
        dnu = (nu * (velocity(E) - speed) - (v_out - speed)
               - nu * dD(E) * slope) / D(E)
        return [slope, dnu, E - E_out]

    trace = (v_out - speed - dD(E_out) * g) / D(E_out)
    root = np.sqrt(trace ** 2 + 4 * g * velocity_slope(E_out) / D(E_out))
    rate = 0.5 * (trace + side * root)
    delta = side * 1e-4

    def neutral(x, s):
        return s[1] - 1.0

    def emptied(x, s):
        return s[1] - 1e-6

    def too_high(x, s):
        return s[0] - FIELD_CAP
    neutral.terminal = emptied.terminal = too_high.terminal = True
    sol = solve_ivp(rhs, (0.0, side * 0.03),
                    [E_out + g * delta / rate, 1.0 + delta, 0.0],
                    method="DOP853", rtol=1e-9, atol=[1e-6, 1e-11, 1e-9],
                    events=[neutral, emptied, too_high], dense_output=dense)
    if len(sol.t_events[0]) == 0:
        return FIELD_CAP, np.nan, sol
    return sol.y[0, -1], abs(sol.y[2, -1]), sol


def closed_domain(n0, D, dD):
    """Find the speed at which both halves meet at one peak field."""
    v_out = velocity(E_out)

    def mismatch(f):
        return (half_orbit(f * v_out, 1, n0, D, dD)[0]
                - half_orbit(f * v_out, -1, n0, D, dD)[0])
    f = brentq(mismatch, 0.97, 1.05, xtol=1e-10)
    rear = half_orbit(f * v_out, 1, n0, D, dD, True)
    front = half_orbit(f * v_out, -1, n0, D, dD, True)
    return f, rear, front


def sample(sol):
    x = np.linspace(sol.t[0], sol.t[-1], 4001)
    E, nu, _ = sol.sol(x)
    return x, E, nu


# Speed and peak from shooting, against the equal-areas rule
v_out = velocity(E_out)
g = q * doping / eps
E_peak = equal_area_peak(E_out)
f_ref, rear, front = closed_domain(doping, *constant_D(D_const))
assert abs(f_ref - 1) < 1e-6
assert abs(rear[0] / E_peak - 1) < 1e-5
assert abs(front[0] / E_peak - 1) < 1e-5
f_alt, rear_alt, _ = closed_domain(2 * doping, *constant_D(2 * D_const))
assert abs(f_alt - 1) < 1e-6
assert abs(rear_alt[0] / E_peak - 1) < 1e-5

# Density extremes from the first integral, against the orbit itself
E_cross = falling_crossing(E_out)
G = net_area(E_out, E_cross) / (g * D_const)
nu_max = -lambertw(-np.exp(-1 - G), -1).real
nu_min = -lambertw(-np.exp(-1 - G), 0).real
assert abs(sample(rear[2])[2].max() / nu_max - 1) < 1e-4
assert abs(sample(front[2])[2].min() / nu_min - 1) < 1e-4

# Small domains near the velocity maximum
small = 5.0
ratio = (equal_area_peak(E_threshold - small) - E_threshold) / small
assert abs(ratio - 2) < 0.03

# Field-dependent D: orbit areas against the generalized area identity
f_D, rear_D, front_D = closed_domain(doping, D_field, D_field_slope)
assert f_D > 1 + 1e-4
for half in (rear_D, front_D):
    x, E, nu = sample(half[2])
    dE_dx = g * (nu - 1)
    predicted = simpson(((1 - f_D) * v_out * (1 / nu - 1)
                         + g * D_field_slope(E) * np.log(nu)) * dE_dx, x=x)
    actual = net_area(E_out, half[0])
    assert abs(predicted / actual - 1) < 1e-3
area_defect = net_area(E_out, rear_D[0])


# Time-dependent ring at fixed mean field, started from a Gaussian bump
def ring_simulation():
    N, ring, dt, steps, last = 256, 12e-4, 2.7e-14, 15000, 400
    x = np.arange(N) * ring / N
    k = 2 * np.pi * np.fft.rfftfreq(N, ring / N)
    ik = 1j * k
    ik[-1] = 0.0
    k2 = -D_const * k ** 2
    F = 1500.0 + 15000.0 * np.exp(-0.5 * ((x - ring / 2) / 0.8e-4) ** 2)

    def rate(F):
        Fh = np.fft.rfft(F)
        r = (np.fft.irfft(k2 * Fh, N)
             - velocity(F) * (g + np.fft.irfft(ik * Fh, N)))
        return r - r.sum() / N
    for step in range(steps):
        if step == steps - last:
            early = np.fft.rfft(F)[1]
        a = rate(F)
        b = rate(F + 0.5 * dt * a)
        c = rate(F + 0.5 * dt * b)
        d = rate(F + dt * c)
        F = F + dt / 6 * (a + 2 * b + 2 * c + d)
    Fh = np.fft.rfft(F)
    speed = -np.angle(Fh[1] / early) / (k[1] * last * dt)
    peak = (16 * np.fft.irfft(Fh, 16 * N)).max()
    centred = np.roll(F, -int(np.argmax(F)))
    outside = centred[N // 2 - 20:N // 2 + 21].mean()
    return speed, peak, outside


ring_speed, ring_peak, ring_out = ring_simulation()
ring_rule = equal_area_peak(ring_out)
# tolerances allow for grid error and a remnant of the start-up transient
assert ring_peak > 2 * E_threshold
assert abs(ring_speed / velocity(ring_out) - 1) < 2e-3
assert abs(ring_peak / ring_rule - 1) < 5e-3

# Device numbers and sizes of neglected effects
V_excess = rear[1] + front[1]
V_bias = E_out * device_length + V_excess
assert V_bias / device_length > E_threshold
width = V_excess / (E_peak - E_out)
edge = np.sqrt(D_const / (g * velocity_slope(E_out)))
edge_time = edge ** 2 / D_const
current = q * doping * v_out
ion_a, ion_b, ion_m = 2e5, 6e5, 1.8       # rough ionization law
ionized = ion_a * np.exp(-(ion_b / E_peak) ** ion_m) * device_length
E_ion = ion_b / np.log(ion_a * device_length / 0.01) ** (1 / ion_m)
relax_time, heat_capacity, mass = 1e-12, 1.7, 0.067   # rough values
Nc = 2 * (2 * np.pi * mass * const.m_e * const.k * temperature
          / const.h ** 2) ** 1.5 * 1e-6
heating = current * V_bias / device_length / heat_capacity * 1e-6

print(f"mobility {mobility:.0f} cm2/Vs; saturated velocity {v_sat:.2e} cm/s")
print(f"field scale {E_scale/1e3:.1f} kV/cm; D {D_const:.0f} cm2/s")
print(f"doping {doping:.1e} cm-3; device length {device_length*1e4:.0f} um")
print(f"relative permittivity {eps*100/const.epsilon_0:.1f}")
print(f"g = q n0/eps: {g*1e-7:.3f} kV/cm per um")
print(f"Einstein D at {temperature:.0f} K: "
      f"{mobility*const.k*temperature/q:.1f} cm2/s")
print(f"threshold field {E_threshold/1e3:.3f} kV/cm")
print(f"peak velocity {velocity(E_threshold):.4e} cm/s")
print(f"outside field {E_out/1e3:.3f} kV/cm")
print(f"outside velocity = domain speed {v_out:.4e} cm/s")
print(f"falling-branch crossing field {E_cross/1e3:.3f} kV/cm")
print(f"positive area up to crossing {net_area(E_out, E_cross):.4e} V/s")
print(f"equal-areas peak field {E_peak/1e3:.3f} kV/cm")
print(f"shooting: speed/outside velocity - 1 = {f_ref-1:.1e}")
print(f"shooting: peak field {rear[0]/1e3:.3f} kV/cm")
print(f"shooting, D and doping doubled: peak {rear_alt[0]/1e3:.3f} kV/cm")
print(f"first-integral value G {G:.4f}")
print(f"largest n/n0 {nu_max:.3f}; smallest n/n0 {nu_min:.4f}")
print(f"excess voltage {V_excess:.2f} V; bias {V_bias:.2f} V")
print(f"mean device field {V_bias/device_length/1e3:.3f} kV/cm")
print(f"effective width (excess voltage/peak rise) {width*1e4:.2f} um")
print(f"effective width/device length {width/device_length:.3f}")
print(f"edge decay length {edge*1e4:.3f} um")
print(f"transit time {device_length/v_out*1e12:.0f} ps")
print(f"current density {current:.0f} A/cm2")
print(f"near threshold (peak-thr)/(thr-outside) {ratio:.4f}")
print("outside field kV/cm, speed 1e7 cm/s, peak field kV/cm:")
for field in (1300.0, 1400.0, 1600.0, 2000.0, 2500.0, 3000.0):
    print(f"  {field/1e3:.2f}  {velocity(field)/1e7:.4f}  "
          f"{equal_area_peak(field)/1e3:.2f}")
print(f"ring run: outside field {ring_out/1e3:.4f} kV/cm")
print(f"ring run: speed {ring_speed:.4e}, v(outside) "
      f"{velocity(ring_out):.4e} cm/s")
print(f"ring run: peak {ring_peak/1e3:.3f}, rule {ring_rule/1e3:.3f} kV/cm")
print(f"D(E) from {D_cold:.0f} to {D_hot:.0f} cm2/s, same outside field:")
print(f"  peak {rear_D[0]/1e3:.2f} kV/cm; speed/outside velocity {f_D:.5f}")
print(f"  net area {area_defect:.3e} V/s; excess voltage "
      f"{rear_D[1]+front_D[1]:.2f} V")
print(f"ionizations per electron over device length {ionized:.1e}")
print(f"field for 0.01 ionizations over that length {E_ion/1e3:.0f} kV/cm")
print(f"edge diffusion time {edge_time*1e12:.2f} ps; "
      f"valley relaxation {relax_time*1e12:.1f} ps (rough)")
print(f"width diffusion time {width**2/D_const*1e12:.0f} ps")
print(f"largest density/band density of states {nu_max*doping/Nc:.4f}")
print(f"heating without cooling {heating:.2f} K/us")
print("all tests passed")
```

Printed output:

```
mobility 8000 cm2/Vs; saturated velocity 1.00e+07 cm/s
field scale 4.0 kV/cm; D 200 cm2/s
doping 1.0e+15 cm-3; device length 50 um
relative permittivity 12.9
g = q n0/eps: 14.027 kV/cm per um
Einstein D at 300 K: 206.8 cm2/s
threshold field 3.559 kV/cm
peak velocity 2.1355e+07 cm/s
outside field 1.400 kV/cm
outside velocity = domain speed 1.1182e+07 cm/s
falling-branch crossing field 11.502 kV/cm
positive area up to crossing 4.3171e+10 V/s
equal-areas peak field 53.766 kV/cm
shooting: speed/outside velocity - 1 = -2.6e-11
shooting: peak field 53.766 kV/cm
shooting, D and doping doubled: peak 53.766 kV/cm
first-integral value G 1.5388
largest n/n0 3.900; smallest n/n0 0.0861
excess voltage 26.97 V; bias 33.97 V
mean device field 6.793 kV/cm
effective width (excess voltage/peak rise) 5.15 um
effective width/device length 0.103
edge decay length 0.135 um
transit time 447 ps
current density 1792 A/cm2
near threshold (peak-thr)/(thr-outside) 2.0028
outside field kV/cm, speed 1e7 cm/s, peak field kV/cm:
  1.30  1.0396  158.78
  1.40  1.1182  53.77
  1.60  1.2730  23.61
  2.00  1.5647  11.36
  2.50  1.8676  6.93
  3.00  2.0635  4.92
ring run: outside field 1.7264 kV/cm
ring run: speed 1.3684e+07, v(outside) 1.3684e+07 cm/s
ring run: peak 17.553, rule 17.553 kV/cm
D(E) from 200 to 100 cm2/s, same outside field:
  peak 65.87 kV/cm; speed/outside velocity 1.00404
  net area -1.419e+10 V/s; excess voltage 28.87 V
ionizations per electron over device length 4.1e-31
field for 0.01 ionizations over that length 154 kV/cm
edge diffusion time 0.91 ps; valley relaxation 1.0 ps (rough)
width diffusion time 1326 ps
largest density/band density of states 0.0090
heating without cooling 7.16 K/us
all tests passed
```
